# Muto's law for the residual resistivity of a B2 compound: verification in Python

```python
"""
Result under test: the Born residual resistivity of an equiatomic B2 crystal
with independent site occupations is rho(S) = (1 - S^2) rho(0) when the
electron states are held fixed.
S      : long-range order parameter; A occupies alpha sites with probability
         (1+S)/2 and beta sites with probability (1-S)/2
Model  : one band on the bcc lattice, nearest-neighbour hopping t,
         site energies +Delta/2 (A) and -Delta/2 (B), cubic parameter a
g      : density of states per site and spin; e_F: Fermi energy of the band
Energies in eV, lengths in angstrom, times in 1/eV (hbar = 1).
If the mean crystal is allowed to follow S while the scattering is kept in
Born approximation, rho(S)/rho(0) gains the factor
1 + S^2 Delta^2 / (2 e_F^2), which is tested as well. This factor alone does
not improve the law: multiple scattering enters at the same order in Delta
and nearly cancels it for these parameters.
"""
from itertools import permutations, product
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.integrate import quad

a, t, Delta, e_F = 2.9, 0.6, 1.0, -2.0
S_main = 0.9
site_volume = a**3 / 2
rng = np.random.default_rng(12)
# resistivity: (hbar/e^2) * length; angstrom -> micro-ohm cm
to_muohm_cm = const.hbar / const.e**2 * 1e-10 * 1e8


# ---------- diffuse scattering power by complete enumeration ----------
alpha_sites = np.array(list(product(range(2), repeat=3)), float)
sites = np.vstack([alpha_sites, alpha_sites + 0.5])
occupation = (np.arange(2**16)[:, None] >> np.arange(16)) & 1


def power_and_mean(occ, prob, positions, q):
    amplitude = occ @ np.exp(1j * positions @ q)
    mean = prob @ amplitude
    return prob @ np.abs(amplitude)**2 - abs(mean)**2, mean


def independent_probability(p_alpha, p_beta):
    p = np.array([p_alpha] * 8 + [p_beta] * 8)
    return np.prod(np.where(occupation == 1, p, 1 - p), axis=1)


q_general = np.array([0.7, 1.9, -1.1])
q_super = np.array([2 * np.pi, 0, 0])
for S in (0.0, 0.5, 0.9):
    prob = independent_probability((1 + S) / 2, (1 - S) / 2)
    for q in (q_general, q_super):
        diffuse, mean = power_and_mean(occupation, prob, sites, q)
        assert abs(diffuse / 16 - (1 - S**2) / 4) < 1e-10
    assert abs(abs(mean)**2 - 16**2 * S**2 / 4) < 1e-8

# unequal composition: A fraction c
c_test, S_test = 0.6, 0.5
prob = independent_probability(c_test + S_test / 2, c_test - S_test / 2)
diffuse, _ = power_and_mean(occupation, prob, sites, q_general)
assert abs(diffuse / 16 - (c_test * (1 - c_test) - S_test**2 / 4)) < 1e-10

# fixed atom counts on each sublattice (6 of 8 and 2 of 8, so S = 0.5)
fixed = ((occupation[:, :8].sum(1) == 6) & (occupation[:, 8:].sum(1) == 2))
diffuse, _ = power_and_mean(occupation, fixed / fixed.sum(), sites,
                            np.array([np.pi, 0, 0]))
assert abs(diffuse / 16 - (1 - 0.5**2) / 4 * 8 / 7) < 1e-10

# correlated case with S = 0: every atom is paired with an unlike neighbour
bits = (np.arange(256)[:, None] >> np.arange(8)) & 1
paired = np.hstack([bits, 1 - bits])
pair_power = np.mean([
    power_and_mean(paired, np.full(256, 1 / 256),
                   np.vstack([alpha_sites, alpha_sites + np.array(d)]),
                   q_general)[0] / 16
    for d in product((-0.5, 0.5), repeat=3)])
assert abs(pair_power - (1 - np.prod(np.cos(q_general / 2))) / 4) < 1e-10


# ---------- density of states and Fermi-surface velocity ----------
def lattice_green(z):
    """Site-diagonal Green function of the bcc band, Im z > 0."""
    s = mp.mpc(z) / (8 * t)
    m = (1 - mp.sqrt(1 - 1 / s**2)) / 2
    return complex(4 / (mp.pi**2 * s) * mp.ellipk(m)**2 / (8 * t))


def dos(energy):
    return -lattice_green(complex(energy, 1e-11)).imag / np.pi


g_F = dos(e_F)
electrons = 2 * quad(dos, -8 * t, e_F, epsabs=1e-8)[0]
g_times_v2 = a**2 / 4 * quad(lambda e: -e * dos(e), -8 * t, e_F,
                             epsabs=1e-8)[0]
v2 = g_times_v2 / g_F                    # Fermi-surface average of v_x^2
u2 = v2 / (4 * t * a)**2


def muto_resistivity(S, delta):
    return np.pi * site_volume * delta**2 * (1 - S**2) / (4 * v2)


# ---------- Boltzmann resistivity from the diagonalized mean crystal ------
n_grid, smear = 72, 0.11
angle = (np.arange(n_grid) + 0.5) * np.pi / 2 / n_grid
X, Y, Z = [w.ravel() for w in np.meshgrid(angle, angle, angle, indexing="ij")]
band_grid = -8 * t * np.cos(X) * np.cos(Y) * np.cos(Z)
slope_grid = 4 * t * a * np.sin(X) * np.cos(Y) * np.cos(Z)
filled_fraction = np.mean(band_grid < e_F)


def mean_crystal_resistivity(S, delta):
    """Returns resistivity (angstrom) and density of states per site."""
    H = np.empty((band_grid.size, 2, 2))
    H[:, 0, 0], H[:, 1, 1] = S * delta / 2, -S * delta / 2
    H[:, 0, 1] = H[:, 1, 0] = band_grid
    energies, vectors = np.linalg.eigh(H)
    E, U = energies[:, 0], vectors[:, :, 0]
    fermi = np.quantile(E, filled_fraction)
    shell = np.exp(-((E - fermi) / smear)**2 / 2) / (smear
                                                   * np.sqrt(2 * np.pi))
    velocity = 2 * U[:, 0] * U[:, 1] * slope_grid
    sublattice_dos = np.mean(shell[:, None] * U**2, axis=0)
    rate = 2 * np.pi * delta**2 * (1 - S**2) / 4 * (U**2 @ sublattice_dos)
    sigma = 2 * np.mean(shell * velocity**2 / rate) / a**3
    return 1 / sigma, np.mean(shell) / 2


rho_grid0, g_grid = mean_crystal_resistivity(0.0, Delta)
# tolerance 2 %: Gaussian smearing of the energy shell
assert abs(g_grid / g_F - 1) < 0.02
assert abs(rho_grid0 / muto_resistivity(0, Delta) - 1) < 0.02


def ordering_factor(S, delta):
    return 1 + S**2 * delta**2 / (2 * e_F**2)


rho_grid_main, _ = mean_crystal_resistivity(S_main, Delta)
rho_grid_strong, _ = mean_crystal_resistivity(0.8, 2.0)
grid_ratio_main = rho_grid_main / rho_grid0
grid_ratio_strong = rho_grid_strong / (rho_grid0 * (2.0 / Delta)**2)
assert abs(grid_ratio_main
           / ((1 - S_main**2) * ordering_factor(S_main, Delta)) - 1) < 0.02
assert abs(grid_ratio_strong
           / ((1 - 0.8**2) * ordering_factor(0.8, 2.0)) - 1) < 0.02


# ---------- electron waves in an explicitly random lattice ----------
L, dt, steps, delta_weak, S_wave = 32, 0.1, 80, 0.4, 0.6
k_axis = 2 * np.pi * np.fft.fftfreq(L)
K = np.meshgrid(k_axis, k_axis, k_axis, indexing="ij")
K_sum = K[0] + K[1] + K[2]
band = -2 * t * (sum(np.cos(k) for k in K) + np.cos(K_sum))
velocities = [2 * t * (np.sin(k) + np.sin(K_sum)) for k in K]
R = np.meshgrid(*[np.arange(L)] * 3, indexing="ij")
parity = 1 - 2 * ((R[0] + R[1] + R[2]) % 2)
kinetic = np.exp(-1j * band * dt)
near_fermi = np.argwhere(np.abs(band - e_F) < 0.04)
starts = near_fermi[rng.choice(len(near_fermi), 8, replace=False)]


def drift(psi, reference):
    weight = np.abs(fftn(psi))**2 / L**3
    return sum(r * np.sum(weight * v) for r, v in zip(reference, velocities))


def wave_losses(S):
    """Mean -log of survival and of velocity after the full time."""
    survival_loss, velocity_loss = [], []
    h = S * delta_weak / 2
    for start in starts:
        index = tuple(start)
        is_A = rng.random((L, L, L)) < (1 + S * parity) / 2
        half = np.exp(-0.5j * dt * np.where(is_A, 1, -1) * delta_weak / 2)
        e_k = band[index]
        E_k = np.sign(e_k) * np.hypot(e_k, h)
        phase = sum(k[index] * r for k, r in zip(K, R))
        psi0 = (e_k + E_k + h * parity) * np.exp(1j * phase)
        psi0 = psi0 / np.linalg.norm(psi0)
        reference = [v[index] for v in velocities]
        psi = psi0.copy()
        for _ in range(steps):
            psi = half * ifftn(kinetic * fftn(half * psi))
        survival_loss.append(-np.log(abs(np.vdot(psi0, psi))**2))
        velocity_loss.append(-np.log(drift(psi, reference)
                                     / drift(psi0, reference)))
    return np.mean(survival_loss), np.mean(velocity_loss)


loss_0, vloss_0 = wave_losses(0.0)
loss_S, vloss_S = wave_losses(S_wave)
golden_loss = 2 * np.pi * delta_weak**2 / 4 * g_F * dt * steps
# tolerances: finite time and finite sample of random lattices
assert abs(loss_0 / golden_loss - 1) < 0.12
assert abs(vloss_0 / golden_loss - 1) < 0.12
assert abs(loss_S / loss_0 / (1 - S_wave**2) - 1) < 0.08
assert abs(vloss_S / vloss_0 / (1 - S_wave**2) - 1) < 0.10


# ---------- correlated occupations: full collision matrix at S = 0 -------
C = -e_F / (8 * t)
points, weights = [], []
while len(points) < 25 * 48:
    x, y = rng.random(2) * np.pi / 2
    cc = np.cos(x) * np.cos(y)
    if cc > 1.001 * C:
        z = np.arccos(C / cc)
        for order in permutations((x, y, z)):
            for signs in product((-1, 1), repeat=3):
                points.append(np.array(order) * signs)
                weights.append(1 / (cc * np.sin(z)))
P = np.array(points)
w = np.array(weights) / np.sum(weights)
u = np.sin(P[:, 0]) * np.cos(P[:, 1]) * np.cos(P[:, 2])
gamma = np.ones((len(P), len(P)))
for axis in range(3):
    gamma *= np.cos(P[:, None, axis] - P[None, :, axis])
alpha_1 = -1 / 8                         # every atom paired with an unlike one
kernel = 1 + 8 * alpha_1 * gamma
collision = np.diag(kernel @ w) - kernel * w
# the added term removes the zero mode of particle conservation
response = np.linalg.solve(collision + np.outer(np.ones(len(P)), w), u)
solved_ratio = np.sum(w * u**2) / np.sum(w * u * response)
assert abs(solved_ratio
           - (1 + 8 * alpha_1 * (C**2 - np.sum(w * u**2)))) < 1e-8
correlated_ratio = 1 + 8 * alpha_1 * (C**2 - u2)


# ---------- multiple scattering: coherent potential approximation, S = 0 --
half_split = Delta / 2
born_width = np.pi * half_split**2 * g_F
width = born_width
for _ in range(60):
    F = lattice_green(complex(e_F, width))
    self_energy = (-1 + np.sqrt(1 + 4 * F**2 * half_split**2)) / (2 * F)
    width = -self_energy.imag
mean_t = sum((v - self_energy) / (1 - (v - self_energy) * F)
             for v in (half_split, -half_split)) / 2
assert abs(mean_t) < 1e-10
assert abs(lattice_green(complex(e_F, width)) - F) < 1e-9


# ---------- worked example and neglected effects ----------
rate_0 = 2 * np.pi * Delta**2 / 4 * g_F
rate_main = rate_0 * (1 - S_main**2)
rho_0 = muto_resistivity(0, Delta) * to_muohm_cm
rho_main = muto_resistivity(S_main, Delta) * to_muohm_cm
free_path = np.sqrt(3 * v2) / rate_main
T, coupling, line_width = 300.0, 0.2, 100.0
kT = const.k * T / const.e
phonon_rate = 2 * np.pi * coupling * kT
c_off = 0.51
S_max = 2 * (1 - c_off)
off_fraction = 4 * (c_off * (1 - c_off) - S_max**2 / 4)

print(f"lattice parameter a = {a:.1f} angstrom")
print(f"hopping t = {t:.1f} eV")
print(f"site-energy difference Delta = {Delta:.1f} eV")
print(f"Fermi energy from band centre = {e_F:.1f} eV")
print(f"site volume = {site_volume:.3f} angstrom^3")
print(f"electrons per atom = {electrons:.3f}")
print(f"density of states g = {g_F:.4f} per eV, site and spin")
print(f"same from k grid = {g_grid:.4f} per eV, site and spin")
print(f"Fermi average of v_x^2 = {v2:.3f} eV^2 angstrom^2")
print(f"Fermi average of u^2 = {u2:.4f}")
print(f"C = -e_F/(8t) = {C:.4f}")
print(f"scattering rate at S=0 = {rate_0:.4f} eV")
print(f"scattering rate at S={S_main} = {rate_main:.4f} eV")
print("S, 1-S^2, Muto rho, Born rho with ordered mean crystal (muohm cm)")
for S in (0.0, 0.5, 0.8, 0.9, 0.95, 1.0):
    rho = muto_resistivity(S, Delta) * to_muohm_cm
    print(f"  {S:.2f}  {1 - S**2:.4f}  {rho:.2f}  "
          f"{rho * ordering_factor(S, Delta):.2f}")
print(f"main result, S={S_main}: {rho_main * 1e-8:.3e} ohm m")
print(f"k-grid rho(0) = {rho_grid0 * to_muohm_cm:.2f} muohm cm")
print(f"k-grid rho({S_main})/rho(0), Delta=1 eV = {grid_ratio_main:.4f}")
print(f"  formula = "
      f"{(1 - S_main**2) * ordering_factor(S_main, Delta):.4f}")
print(f"k-grid rho(0.8)/rho(0), Delta=2 eV = {grid_ratio_strong:.4f}")
print(f"  formula = {(1 - 0.8**2) * ordering_factor(0.8, 2.0):.4f}")
print(f"wave test: Delta = {delta_weak} eV, time = {dt * steps:.1f} /eV")
print(f"  sites = {L**3}, starting waves = {len(starts)}")
print(f"  survival loss S=0 = {loss_0:.4f}, golden rule {golden_loss:.4f}")
print(f"  velocity loss S=0 = {vloss_0:.4f}")
print(f"  survival-loss ratio S={S_wave} to 0 = {loss_S / loss_0:.3f}")
print(f"  velocity-loss ratio S={S_wave} to 0 = {vloss_S / vloss_0:.3f}")
print(f"  expected 1-S^2 = {1 - S_wave**2:.3f}")
print("neglected effects:")
print(f"  ordered mean crystal alone (multiple scattering nearly cancels it), factor at S={S_main} = "
      f"{ordering_factor(S_main, Delta):.4f}")
print(f"  CPA width / Born width at S=0 = {width / born_width:.4f}")
print(f"  unlike pairing at S=0, rho ratio = {correlated_ratio:.4f}")
print(f"  A fraction {c_off}: largest S = {S_max:.2f}")
print(f"  rho left there / rho(0) = {off_fraction:.4f}")
print(f"  that is {off_fraction * rho_0:.2f} muohm cm for fixed states in Born approximation")
print(f"  phonons: T = {T:.0f} K, rough coupling = {coupling}")
print(f"  phonon rate, high-temperature form = {phonon_rate:.4f} eV")
print(f"  phonon resistivity = {rho_0 * phonon_rate / rate_0:.2f} muohm cm")
print(f"  mean free path at S={S_main} = {free_path:.0f} angstrom")
print(f"  line width = {line_width:.0f} angstrom")
print(f"  free path / line width = {free_path / line_width:.2f}")
print("finished without a failed check")
```

It prints:

```
lattice parameter a = 2.9 angstrom
hopping t = 0.6 eV
site-energy difference Delta = 1.0 eV
Fermi energy from band centre = -2.0 eV
site volume = 12.194 angstrom^3
electrons per atom = 0.239
density of states g = 0.0833 per eV, site and spin
same from k grid = 0.0835 per eV, site and spin
Fermi average of v_x^2 = 9.046 eV^2 angstrom^2
Fermi average of u^2 = 0.1867
C = -e_F/(8t) = 0.4167
scattering rate at S=0 = 0.1309 eV
scattering rate at S=0.9 = 0.0249 eV
S, 1-S^2, Muto rho, Born rho with ordered mean crystal (muohm cm)
  0.00  1.0000  43.49  43.49
  0.50  0.7500  32.62  33.64
  0.80  0.3600  15.66  16.91
  0.90  0.1900  8.26  9.10
  0.95  0.0975  4.24  4.72
  1.00  0.0000  0.00  0.00
main result, S=0.9: 8.264e-08 ohm m
k-grid rho(0) = 43.58 muohm cm
k-grid rho(0.9)/rho(0), Delta=1 eV = 0.2095
  formula = 0.2092
k-grid rho(0.8)/rho(0), Delta=2 eV = 0.4771
  formula = 0.4752
wave test: Delta = 0.4 eV, time = 8.0 /eV
  sites = 32768, starting waves = 8
  survival loss S=0 = 0.1699, golden rule 0.1676
  velocity loss S=0 = 0.1714
  survival-loss ratio S=0.6 to 0 = 0.640
  velocity-loss ratio S=0.6 to 0 = 0.637
  expected 1-S^2 = 0.640
neglected effects:
  ordered mean crystal alone (multiple scattering nearly cancels it), factor at S=0.9 = 1.1013
  CPA width / Born width at S=0 = 0.9197
  unlike pairing at S=0, rho ratio = 1.0131
  A fraction 0.51: largest S = 0.98
  rho left there / rho(0) = 0.0392
  that is 1.70 muohm cm for fixed states in Born approximation
  phonons: T = 300 K, rough coupling = 0.2
  phonon rate, high-temperature form = 0.0325 eV
  phonon resistivity = 10.79 muohm cm
  mean free path at S=0.9 = 209 angstrom
  line width = 100 angstrom
  free path / line width = 2.09
finished without a failed check
```
